# Enumerating Close-Packed Stackings and SiC Polytypes by Canonical Binary Words: test program

```python
# Result under test: canonical binary words list each close-packed stacking of
# exact period N once, modulo shifts, reversal and global spin inversion.
# For polar SiC, reversal is not an equivalence at fixed Si->C direction, so
# a class stands for one or two SiC polytypes.
# Bit 0 = spin +1 (A->B->C->A), bit 1 = spin -1; N = layers per letter repeat.
# Lengths in the geometric tests are in units of the in-plane lattice constant.
from itertools import combinations, groupby, permutations, product
from math import gcd, sqrt, pi
import numpy as np
from scipy.spatial.transform import Rotation

FLIP = str.maketrans("01", "10")


def lyndon_words(length):
    """Lexicographic generation of binary Lyndon words of one length."""
    w = [-1]
    while w:
        w[-1] += 1
        if len(w) == length:
            yield "".join(map(str, w))
        m = len(w)
        while len(w) < length:
            w.append(w[-m])
        while w and w[-1] == 1:
            w.pop()


def images(w, reversal):
    out = [w, w.translate(FLIP)]
    return out + [x[::-1] for x in out] if reversal else out


def rotations(w):
    return [w[k:] + w[:k] for k in range(len(w))]


def canonical(w, reversal):
    return min(min(rotations(x)) for x in images(w, reversal))


def spin_sum(w):
    return w.count("0") - w.count("1")


def enumerate_words(N, reversal):
    found = []
    if N % 3 == 0:
        found += [w for w in lyndon_words(N // 3)
                  if spin_sum(w) % 3 and w == canonical(w, reversal)]
    found += [w for w in lyndon_words(N)
              if spin_sum(w) % 3 == 0 and w == canonical(w, reversal)]
    return found


# ---- independent road 1: exhaustive orbits of letter sequences ----
def letter_orbit(seq, reversal):
    forms = [seq, seq[::-1]] if reversal else [seq]
    orbit = set()
    for f in forms:
        for perm in permutations(range(3)):
            g = tuple(perm[x] for x in f)
            orbit.update(g[k:] + g[:k] for k in range(len(g)))
    return orbit


def letter_classes(N, reversal):
    seqs = [(a,) for a in range(3)]
    for _ in range(N - 1):
        seqs = [s + (a,) for s in seqs for a in range(3) if a != s[-1]]
    seen, classes = set(), set()
    for s in seqs:
        if s[0] == s[-1] or s in seen:
            continue
        if any(s[k:] + s[:k] == s for k in range(1, N)):
            continue
        orbit = letter_orbit(s, reversal)
        seen |= orbit
        classes.add(min(orbit))
    return classes


def letters(w, N):
    seq = [0]
    for bit in (w * (N // len(w)))[:-1]:
        seq.append((seq[-1] + (1 if bit == "0" else -1)) % 3)
    return tuple(seq)


for N in range(2, 13):
    for reversal in (True, False):
        words = enumerate_words(N, reversal)
        mapped = {min(letter_orbit(letters(w, N), reversal)) for w in words}
        assert len(mapped) == len(words)               # no duplicates
        assert mapped == letter_classes(N, reversal)   # nothing missing


# ---- independent road 2: orbit counting ----
def closed_words(n):
    return (2**n + 2 * (-1)**n) // 3


for n in range(1, 13):
    direct = sum(spin_sum("".join(b)) % 3 == 0 for b in product("01", repeat=n))
    assert direct == closed_words(n)


def all_orbits(N, reversal):
    total = 0
    for k in range(N):
        g = gcd(k, N)
        r = N // g
        total += 2**g if r % 3 == 0 else closed_words(g)
        total += 2**g if r % 2 == 0 else 0
    order = 2 * N
    if reversal:
        order = 4 * N
        if N % 2:
            total += N * closed_words((N + 1) // 2)
        else:
            h = N // 2
            total += h * (closed_words(h) + closed_words(h + 1) + 2**h)
    assert total % order == 0
    return total // order


NMAX = 18
counts = {}
for reversal in (True, False):
    exact = {}
    for N in range(1, NMAX + 1):
        exact[N] = all_orbits(N, reversal) - sum(
            exact[d] for d in range(1, N) if N % d == 0)
    for N in range(2, NMAX + 1):
        counts[N, reversal] = len(enumerate_words(N, reversal))
        assert counts[N, reversal] == exact[N]


# ---- geometry: layer spacing, threefold axes, polarity ----
SPACING = sqrt(2 / 3)
GRID = np.array([[i + j / 2, j * sqrt(3) / 2]
                 for i in range(-7, 8) for j in range(-7, 8)])
OFFSET = np.array([0.5, sqrt(3) / 6])


def threefold_axes(below, above):
    """Number of threefold axes of the 12 neighbours of an atom at letter 0."""
    pts = []
    for layer, letter in ((-1, below), (0, 0), (1, above)):
        for xy in GRID + letter * OFFSET:
            v = np.array([xy[0], xy[1], layer * SPACING])
            if abs(np.linalg.norm(v) - 1) < 1e-8:
                pts.append(v)
    pts = np.array(pts)
    assert len(pts) == 12
    axes = []
    for triple in combinations(pts, 3):
        axis = sum(triple)
        size = np.linalg.norm(axis)
        if size < 1e-8:
            continue
        axis = axis / size
        if any(abs(axis @ b) > 1 - 1e-8 for b in axes):
            continue
        turned = Rotation.from_rotvec(axis * 2 * pi / 3).apply(pts)
        gaps = np.linalg.norm(turned[:, None] - pts[None], axis=2).min(axis=1)
        if gaps.max() < 1e-6:
            axes.append(axis)
    return len(axes)


axes_cubic = threefold_axes(2, 1)
axes_hexagonal = threefold_axes(1, 1)
assert axes_cubic == 4 and axes_hexagonal == 1


def site_distances(w, N, shift):
    """Squared distances from each Si to atoms displaced by shift*spacing."""
    seq = letters(w, N)
    sites = []
    for i in range(N):
        found = []
        for n in range(-6, 7):
            offset = (seq[(i + n) % N] - seq[i]) * OFFSET
            r2 = ((GRID + offset)**2).sum(axis=1) + ((n + shift) * SPACING)**2
            found += [round(float(x), 6) for x in r2 if x < 10.5]
        sites.append(tuple(sorted(found)))
    return sorted(sites)


def pooled(sites):
    return sorted(x for site in sites for x in site)


nine = enumerate_words(9, True)
pairs = [w for w in nine if canonical(w[::-1], False) != canonical(w, False)]
separated = []
for w in pairs:
    up, partner = site_distances(w, 9, 0.75), site_distances(w[::-1], 9, 0.75)
    assert up == site_distances(w.translate(FLIP), 9, 0.75)   # half turn
    assert up == site_distances(w[::-1], 9, -0.75)            # turned over
    assert pooled(up) == pooled(partner)
    assert pooled(site_distances(w, 9, 0)) == pooled(site_distances(w[::-1], 9, 0))
    if up != partner:
        separated.append(w)
assert separated    # reversal at fixed polarity can change the crystal


# ---- worked example and printed numbers ----
def runs(w):
    return [len(list(g)) for _, g in groupby(w)] if len(w) > 1 else []


def zhdanov(w):
    return "(" + " ".join(map(str, runs(w))) + ")" if runs(w) else "(infinite run)"


def label(w, N):
    return f"{N}{'C' if len(w) == 1 else 'R' if spin_sum(w) % 3 else 'H'}"


def orbit_size(w):
    return len({r for x in images(w, True) for r in rotations(x)})


print("Classes with short periods (period in layers, word, run lengths):")
for N in range(2, 7):
    for w in enumerate_words(N, True):
        print(f"  {label(w, N)}  {w}  {zhdanov(w)}")
print("Period 9 layers: word, runs, spin sum, hexagonal fraction,")
print("  orbit size (words), SiC crystals in class:")
for w in nine:
    print(f"  {label(w, 9)} {w} {zhdanov(w)} M={spin_sum(w)}"
          f" h={len(runs(w)) / len(w):.4f} orbit={orbit_size(w)}"
          f" SiC={2 if w in pairs else 1}")
nine_sum = sum(orbit_size(w) for w in nine)
cubic_sum = sum(orbit_size(w) for w in enumerate_words(3, True))
assert nine_sum + cubic_sum == closed_words(9)
assert len(nine) + len(pairs) == counts[9, False]
print(f"All nine-bit words: {2**9}; closed words: {closed_words(9)}")
print(f"Closed words of exact period 9: {nine_sum}; cubic words: {cubic_sum}")
print("Reversal partners at fixed polarity (canonical SiC words):")
for w in pairs:
    a, b = canonical(w, False), canonical(w[::-1], False)
    print(f"  {a} {zhdanov(a)} and {b} {zhdanov(b)};"
          f" Si-C site distances differ: {w in separated}")
print(f"Threefold axes, cubic / hexagonal site: {axes_cubic} / {axes_hexagonal}")
print("Number of classes: period (layers), spheres, SiC:")
for N in range(2, NMAX + 1):
    print(f"  {N:2d} {counts[N, True]:6d} {counts[N, False]:6d}")
first = min(N for N in range(2, NMAX + 1) if counts[N, True] != counts[N, False])
print(f"Smallest period with different counts: {first} layers")
visited = sum(1 for _ in lyndon_words(NMAX))
print(f"Lyndon words of length {NMAX}: {visited}; all words: {2**NMAX}")
print("all good")
```

It prints:

```
Classes with short periods (period in layers, word, run lengths):
  2H  01  (1 1)
  3C  0  (infinite run)
  4H  0011  (2 2)
  5H  00001  (4 1)
  6H  000111  (3 3)
  6H  001011  (2 1 1 2)
Period 9 layers: word, runs, spin sum, hexagonal fraction,
  orbit size (words), SiC crystals in class:
  9R 001 (2 1) M=1 h=0.6667 orbit=6 SiC=1
  9H 000000111 (6 3) M=3 h=0.2222 orbit=18 SiC=1
  9H 000001011 (5 1 1 2) M=3 h=0.4444 orbit=36 SiC=2
  9H 000010011 (4 1 2 2) M=3 h=0.4444 orbit=36 SiC=2
  9H 000010101 (4 1 1 1 1 1) M=3 h=0.6667 orbit=18 SiC=1
  9H 000100011 (3 1 3 2) M=3 h=0.4444 orbit=18 SiC=1
  9H 000100101 (3 1 2 1 1 1) M=3 h=0.6667 orbit=36 SiC=2
All nine-bit words: 512; closed words: 170
Closed words of exact period 9: 168; cubic words: 2
Reversal partners at fixed polarity (canonical SiC words):
  000001011 (5 1 1 2) and 000001101 (5 2 1 1); Si-C site distances differ: True
  000010011 (4 1 2 2) and 000011001 (4 2 2 1); Si-C site distances differ: True
  000100101 (3 1 2 1 1 1) and 000101001 (3 1 1 1 2 1); Si-C site distances differ: False
Threefold axes, cubic / hexagonal site: 4 / 1
Number of classes: period (layers), spheres, SiC:
   2      1      1
   3      1      1
   4      1      1
   5      1      1
   6      2      2
   7      3      3
   8      6      6
   9      7     10
  10     16     18
  11     21     31
  12     43     59
  13     63    105
  14    129    198
  15    203    365
  16    404    688
  17    685   1285
  18   1343   2438
Smallest period with different counts: 9 layers
Lyndon words of length 18: 14532; all words: 262144
all good
```
